# When misfit strain turns a wetting film into islands: a program that tests the result

```python
# RESULT UNDER TEST
# A film wets its substrate if S = gamma_s - gamma_f - gamma_i >= 0.
# With misfit strain, the layer is stable only up to
#     h_c = decay * ln(S / (decay * R * w)),   if S > decay * R * w,
# w: coherent strain energy per volume; R: fraction released by islands;
# decay: length over which the substrate influences the surface energy.
# A shallow triangular ridge of facet slope s has
#     R = (4 ln 2 / pi) (1 + nu) s.
# Units: nm, eV. Y: Young modulus, nu: Poisson ratio.
# Material inputs are rough typical values for Ge on Si(001).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

GPA = 1e9 * 1e-27 / const.e          # eV/nm^3 in one GPa
KB = const.k / const.e               # eV/K

gamma_s, gamma_f, gamma_i = 8.8, 6.4, 0.2
young_gpa, nu, misfit = 103.0, 0.26, 0.04
decay, monolayer, slope = 0.14, 0.14, 0.2
temperature = 873.0
Y = young_gpa * GPA
S = gamma_s - gamma_f - gamma_i
stress = Y * misfit / (1 - nu)
w = Y * misfit**2 / (1 - nu)

# ---------- unstrained box island: sum of face energies ----------
def box_energy(L, volume, g_sub, g_film, g_int):
    height = volume / L**2
    top_and_base = L**2 * (g_film + g_int - g_sub)
    return top_and_base + 4 * L * height * g_film

box_volume = 1000.0
lengths = np.geomspace(1, 1e4, 400)
for substrate_energy in (gamma_s, gamma_f + gamma_i):
    energies = box_energy(lengths, box_volume, substrate_energy,
                          gamma_f, gamma_i)
    assert np.all(np.diff(energies) < 0)
best = minimize_scalar(
    lambda q: box_energy(np.exp(q), box_volume, gamma_f, gamma_s, gamma_i),
    bounds=(0, 8), method="bounded", options={"xatol": 1e-9})
box_length = np.exp(best.x)
box_aspect = box_volume / box_length**3
S_reverse = gamma_f - gamma_s - gamma_i
assert abs(box_aspect / (-S_reverse / (2 * gamma_s)) - 1) < 1e-5

# ---------- biaxial energy: relax the normal strain ----------
mu = Y / (2 * (1 + nu))
lame = Y * nu / ((1 + nu) * (1 - 2 * nu))
def elastic_density(normal):
    trace = 2 * misfit + normal
    return 0.5 * lame * trace**2 + mu * (2 * misfit**2 + normal**2)
relaxed = minimize_scalar(elastic_density, bounds=(-0.2, 0.2),
                          method="bounded", options={"xatol": 1e-10})
assert abs(relaxed.fun / w - 1) < 1e-7

# ---------- half-space response from energy minimization ----------
def ritz_surface_response(poisson, size=4):
    # Unit Young modulus, wave number and traction amplitude.
    shear_mod = 1 / (2 * (1 + poisson))
    lam = poisson / ((1 + poisson) * (1 - 2 * poisson))
    nodes, weights = np.polynomial.laguerre.laggauss(20)
    z, weights = nodes / 2, weights / 2
    val = np.array([z**n for n in range(size)])
    der = np.array([(n * z**(n - 1) if n else 0 * z) - z**n
                    for n in range(size)])
    zero = np.zeros_like(val)
    exx = np.vstack([-val, zero])
    ezz = np.vstack([zero, der])
    shear = np.vstack([der, val])
    def overlap(f, g):
        return (f * weights) @ g.T
    K = 0.5 * ((lam + 2 * shear_mod)
               * (overlap(exx, exx) + overlap(ezz, ezz))
               + lam * (overlap(exx, ezz) + overlap(ezz, exx))
               + shear_mod * overlap(shear, shear))
    load = np.zeros(2 * size)
    load[0] = 0.5
    return np.linalg.solve(K, load)[0]

response = ritz_surface_response(nu)
assert abs(response / (2 * (1 - nu**2)) - 1) < 1e-8

# ---------- relief integrals from sampled island profiles ----------
def relief_integral(profile, box):
    n, dim = profile.shape[0], profile.ndim
    k = 2 * np.pi * np.fft.fftfreq(n, box / n)
    k_abs = np.abs(k) if dim == 1 else np.hypot(k[:, None], k[None, :])
    transform = np.fft.fftn(profile) * (box / n)**dim
    return np.sum(k_abs * np.abs(transform)**2) / box**dim

# Unit half-base and unit slope; wide boxes suppress periodic images.
n1, box1 = 2**17, 256.0
x1 = (np.arange(n1) - n1 // 2) * box1 / n1
ridge_profile = np.maximum(0, 1 - np.abs(x1))
ridge_factor_num = relief_integral(ridge_profile, box1)
ridge_factor = 4 * np.log(2) / np.pi
assert abs(ridge_factor_num / ridge_factor - 1) < 1e-3
n2, box2 = 1024, 16.0
x2 = (np.arange(n2) - n2 // 2) * box2 / n2
XX, YY = np.meshgrid(x2, x2, indexing="ij")
width = 0.6
gaussian_Q = relief_integral(np.exp(-(XX**2 + YY**2) / (2 * width**2)), box2)
assert abs(gaussian_Q / (np.pi**1.5 * width / 2) - 1) < 5e-3
pyramid = np.maximum(0, 1 - np.maximum(np.abs(XX), np.abs(YY)))
pyramid_factor = relief_integral(pyramid, box2) / (4 / 3)
R = ridge_factor * (1 + nu) * slope
R_pyramid = pyramid_factor * (1 + nu) * slope

# ---------- full plane-strain elasticity at finite slope ----------
def fem_relief(facet_slope, n=50):
    # Half of a ridge of unit half-base; symmetry plane at x = 0.
    step = 1.0 / n
    graded = [0.0]
    while graded[-1] < 40:
        graded.append(graded[-1] + step)
        step *= 1.15
    graded = np.array(graded)
    xs = np.concatenate([np.linspace(0, 1, n + 1), 1 + graded[1:]])
    nx, ny = len(xs), len(graded)
    ids = np.arange(nx * ny).reshape(nx, ny)
    points = [(x, -d) for x in xs for d in graded]
    ridge_id = {(i, 0): ids[i, 0] for i in range(n + 1)}
    for j in range(1, n + 1):
        for i in range(n + 1 - j):
            ridge_id[i, j] = len(points)
            points.append((i / n, facet_slope * j / n))
    triangles = []
    for i in range(nx - 1):
        for j in range(ny - 1):
            p, q = ids[i, j], ids[i + 1, j]
            r, t = ids[i + 1, j + 1], ids[i, j + 1]
            triangles += [(p, q, r), (p, r, t)]
    substrate_count = len(triangles)
    for j in range(n):
        for i in range(n - j):
            triangles.append((ridge_id[i, j], ridge_id[i + 1, j],
                              ridge_id[i, j + 1]))
            if i + j < n - 1:
                triangles.append((ridge_id[i + 1, j],
                                  ridge_id[i + 1, j + 1],
                                  ridge_id[i, j + 1]))
    points, triangles = np.array(points), np.array(triangles)
    x, y = points[triangles, 0], points[triangles, 1]
    twice = ((x[:, 1] - x[:, 0]) * (y[:, 2] - y[:, 0])
             - (x[:, 2] - x[:, 0]) * (y[:, 1] - y[:, 0]))
    area = np.abs(twice) / 2
    B = np.zeros((len(triangles), 3, 6))
    for m in range(3):
        j, k = (m + 1) % 3, (m + 2) % 3
        dx = (y[:, j] - y[:, k]) / twice
        dy = (x[:, k] - x[:, j]) / twice
        B[:, 0, 2 * m] = dx
        B[:, 1, 2 * m + 1] = dy
        B[:, 2, 2 * m] = dy
        B[:, 2, 2 * m + 1] = dx
    lam = nu / ((1 + nu) * (1 - 2 * nu))
    shear = 1 / (2 * (1 + nu))
    D = np.array([[lam + 2 * shear, lam, 0],
                  [lam, lam + 2 * shear, 0], [0, 0, shear]])
    BT = B.transpose(0, 2, 1)
    element_K = area[:, None, None] * (BT @ (D @ B))
    dofs = np.empty((len(triangles), 6), dtype=int)
    dofs[:, 0::2] = 2 * triangles
    dofs[:, 1::2] = 2 * triangles + 1
    total = 2 * len(points)
    rows = np.repeat(dofs, 6, axis=1).ravel()
    cols = np.tile(dofs, (1, 6)).ravel()
    K = coo_matrix((element_K.ravel(), (rows, cols)),
                   shape=(total, total)).tocsr()
    load = np.zeros(total)
    coherent_stress = 1 / (1 - nu)
    film = slice(substrate_count, None)
    element_load = -area[film, None] * B[film, 0, :] * coherent_stress
    np.add.at(load, dofs[film], element_load)
    fixed = np.zeros(total, dtype=bool)
    fixed[0::2] = points[:, 0] < 1e-12
    outer = ((points[:, 0] > xs[-1] - 1e-9)
             | (points[:, 1] < -graded[-1] + 1e-9))
    fixed[0::2] |= outer
    fixed[1::2] |= outer
    free = np.flatnonzero(~fixed)
    displacement = spsolve(K[free][:, free].tocsc(), load[free])
    released = 0.5 * load[free] @ displacement
    return released / ((1 / (1 - nu)) * facet_slope / 2)

small_slope = 0.01
R_fem_small = fem_relief(small_slope)
small_ratio = R_fem_small / (ridge_factor * (1 + nu) * small_slope)
R_fem = fem_relief(slope)
# Five percent covers the mesh and the remaining finite slope.
assert abs(small_ratio - 1) < 0.05
assert abs(small_ratio - 1) < abs(R_fem / R - 1)

# ---------- equilibrium wetting layer ----------
def critical_thickness(relief, density=w):
    return decay * np.log(S / (decay * relief * density))

def best_layer(deposit, relief, wetting=S):
    h = np.linspace(0, deposit, 200001)
    energy = (gamma_f + gamma_i + w * h + wetting * np.exp(-h / decay)
              + w * (1 - relief) * (deposit - h))
    return h[np.argmin(energy)]

h_c = critical_thickness(R)
assert S > decay * R * w
assert abs(best_layer(1.5, R) - h_c) < 2e-5
assert abs(best_layer(0.8 * h_c, R) - 0.8 * h_c) < 1e-9
assert abs(best_layer(1.5, 0.0) - 1.5) < 1e-9
assert best_layer(1.5, R, 0.5 * decay * R * w) == 0
whole_film = brentq(lambda h: R * w * h - S * (1 - np.exp(-h / decay)),
                    h_c, 100)
assert abs(whole_film / (S / (R * w)) - 1) < 1e-6

# ---------- finite islands on a supersaturated layer ----------
h_now = h_c + monolayer
phi = S * np.exp(-h_now / decay)
facet_cost = gamma_f * (np.sqrt(1 + slope**2) - 1)
def ridge_energy(a):
    saved = a - decay / slope * (1 - np.exp(-slope * a / decay))
    return (2 * a * facet_cost + slope * a**2 * (phi / decay - R * w)
            - 2 * phi * saved)

def ridge_bookkeeping(a, span=1e6):
    volume = slope * a**2
    h_after = h_now - volume / span
    def layer(h):
        return gamma_f + gamma_i + w * h + S * np.exp(-h / decay)
    def covered(x):
        h = h_after + slope * (a - x)
        facet = gamma_f * np.sqrt(1 + slope**2)
        return facet + gamma_i + w * h + S * np.exp(-h / decay)
    base = 2 * quad(covered, 0, a, epsabs=1e-10)[0]
    return ((span - 2 * a) * layer(h_after) + base
            - R * w * volume - span * layer(h_now))

for a in (2.0, 8.0):
    assert abs(ridge_energy(a) - ridge_bookkeeping(a)) < 2e-4

def pyramid_energy(a):
    q = slope / decay
    covered = 8 * (a / q - (1 - np.exp(-q * a)) / q**2)
    volume = 4 * slope * a**3 / 3
    return (4 * a**2 * facet_cost + phi * (covered - 4 * a**2)
            + volume * (phi / decay - R_pyramid * w))

def pyramid_bookkeeping(a, n=800):
    x = (np.arange(n) + 0.5) * a / n
    height = slope * (a - np.maximum(x[:, None], x[None, :]))
    change = (facet_cost + S * np.exp(-(h_now + height) / decay) - phi
              + height * (phi / decay - R_pyramid * w))
    return 4 * np.sum(change) * (a / n)**2

assert abs(pyramid_energy(5.0) - pyramid_bookkeeping(5.0)) < 2e-3

def barrier_and_zero(energy):
    zero = brentq(energy, 0.1, 300)
    top = minimize_scalar(lambda a: -energy(a), bounds=(0.01, zero),
                          method="bounded", options={"xatol": 1e-8})
    return top.x, -top.fun, zero

a_ridge, E_ridge, zero_ridge = barrier_and_zero(ridge_energy)
a_pyr, E_pyr, zero_pyr = barrier_and_zero(pyramid_energy)
assert E_ridge > 0 and E_pyr > 0

# ---------- sizes of neglected effects, rough material inputs ----------
Y_si, nu_si = 130.0, 0.28
substrate_ratio = ((1 - nu_si**2) / Y_si) / ((1 - nu**2) / young_gpa)
h_c_si = critical_thickness(R * substrate_ratio)
expansion_difference = 3e-6
thermal_misfit = expansion_difference * (temperature - 293)
w_hot = Y * (misfit + thermal_misfit)**2 / (1 - nu)
alloy_fraction = 0.5
w_alloy = w * alloy_fraction**2
lattice = 0.566
mixing = KB * temperature * np.log(2) * 8 / lattice**3
burgers = lattice / np.sqrt(2)
line_factor = Y * burgers**2 / (8 * np.pi * (1 - nu**2))
def dislocation_balance(h):
    return stress * burgers * h - line_factor * np.log(4 * h / burgers)
h_dislocation = brentq(dislocation_balance, burgers * np.e / 4, 5)

def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())

show("Substrate surface energy", gamma_s, "eV/nm^2")
show("Film surface energy", gamma_f, "eV/nm^2")
show("Interface energy", gamma_i, "eV/nm^2")
show("Wetting energy S", S, "eV/nm^2")
show("Reversed-order S", S_reverse, "eV/nm^2")
show("Reversed-order box height/base", box_aspect)
show("Young modulus", young_gpa, "GPa")
show("Poisson ratio", nu)
show("Misfit strain magnitude", misfit)
show("Coherent stress magnitude", stress / GPA, "GPa")
show("Coherent strain energy w", w, "eV/nm^3")
show("Strain energy per monolayer", w * monolayer, "eV/nm^2")
show("Decay length", decay, "nm")
show("Monolayer thickness", monolayer, "nm")
show("Facet slope", slope)
show("Half-space response times Yk/f, Ritz", response, digits=6)
show("Ridge factor, formula", ridge_factor, digits=6)
show("Ridge factor, Fourier sum", ridge_factor_num, digits=6)
show("Ridge released fraction R", R)
show("Releasable energy R*w", R * w, "eV/nm^3")
show("Minimum S for a wetting layer", decay * R * w, "eV/nm^2")
show("Critical thickness h_c", h_c, "nm")
show("Critical thickness", h_c / monolayer, "monolayers")
show("Whole-film dewetting threshold", whole_film, "nm")
show("Layer thickness for finite islands", h_now, "nm")
show("Remaining substrate energy phi", phi, "eV/nm^2")
show("Extra facet cost", facet_cost, "eV/nm^2")
show("Ridge half-base at barrier", a_ridge, "nm")
show("Ridge barrier per length", E_ridge, "eV/nm")
show("Ridge half-base at zero energy", zero_ridge, "nm")
show("Pyramid relief factor", pyramid_factor)
show("Pyramid released fraction", R_pyramid)
show("Pyramid h_c", critical_thickness(R_pyramid), "nm")
show("Pyramid half-base at barrier", a_pyr, "nm")
show("Pyramid barrier", E_pyr, "eV")
show("Pyramid half-base at zero energy", zero_pyr, "nm")
show("Growth temperature", temperature, "K")
show("Pyramid barrier / kT", E_pyr / (KB * temperature))
show("FEM/formula relief at slope 0.01", small_ratio)
show("FEM released fraction at example slope", R_fem)
show("h_c with FEM relief", critical_thickness(R_fem), "nm")
show("Rough silicon Young modulus", Y_si, "GPa")
show("Rough silicon Poisson ratio", nu_si)
show("h_c with silicon substrate stiffness", h_c_si, "nm")
show("Rough thermal expansion difference", expansion_difference, "1/K")
show("Added thermal misfit", thermal_misfit)
show("h_c with thermal misfit", critical_thickness(R, w_hot), "nm")
show("Alloy film fraction", alloy_fraction)
show("Alloy strain energy", w_alloy, "eV/nm^3")
show("h_c with alloy strain only", critical_thickness(R, w_alloy), "nm")
show("Ideal mixing free-energy gain", mixing, "eV/nm^3")
show("Edge Burgers length", burgers, "nm")
show("Rough dislocation balance thickness", h_dislocation, "nm")
print("checks complete")
```

Printed output:

```
Substrate surface energy: 8.8 eV/nm^2
Film surface energy: 6.4 eV/nm^2
Interface energy: 0.2 eV/nm^2
Wetting energy S: 2.2 eV/nm^2
Reversed-order S: -2.6 eV/nm^2
Reversed-order box height/base: 0.1477
Young modulus: 103 GPa
Poisson ratio: 0.26
Misfit strain magnitude: 0.04
Coherent stress magnitude: 5.568 GPa
Coherent strain energy w: 1.39 eV/nm^3
Strain energy per monolayer: 0.1946 eV/nm^2
Decay length: 0.14 nm
Monolayer thickness: 0.14 nm
Facet slope: 0.2
Half-space response times Yk/f, Ritz: 1.8648
Ridge factor, formula: 0.882542
Ridge factor, Fourier sum: 0.882536
Ridge released fraction R: 0.2224
Releasable energy R*w: 0.3091 eV/nm^3
Minimum S for a wetting layer: 0.04328 eV/nm^2
Critical thickness h_c: 0.55 nm
Critical thickness: 3.929 monolayers
Whole-film dewetting threshold: 7.117 nm
Layer thickness for finite islands: 0.69 nm
Remaining substrate energy phi: 0.01592 eV/nm^2
Extra facet cost: 0.1267 eV/nm^2
Ridge half-base at barrier: 2.843 nm
Ridge barrier per length: 0.3362 eV/nm
Ridge half-base at zero energy: 5.77 nm
Pyramid relief factor: 0.9924
Pyramid released fraction: 0.2501
Pyramid h_c: 0.5336 nm
Pyramid half-base at barrier: 4.836 nm
Pyramid barrier: 3.681 eV
Pyramid half-base at zero energy: 7.284 nm
Growth temperature: 873 K
Pyramid barrier / kT: 48.94
FEM/formula relief at slope 0.01: 0.9843
FEM released fraction at example slope: 0.1844
h_c with FEM relief: 0.5762 nm
Rough silicon Young modulus: 130 GPa
Rough silicon Poisson ratio: 0.28
h_c with silicon substrate stiffness: 0.5842 nm
Rough thermal expansion difference: 3e-06 1/K
Added thermal misfit: 0.00174
h_c with thermal misfit: 0.5381 nm
Alloy film fraction: 0.5
Alloy strain energy: 0.3475 eV/nm^3
h_c with alloy strain only: 0.7441 nm
Ideal mixing free-energy gain: 2.301 eV/nm^3
Edge Burgers length: 0.4002 nm
Rough dislocation balance thickness: 0.5219 nm
checks complete
```
